# Exchange in a detuned double dot and its failure near resonance: a program that tests the result

```python
"""
Exchange in a detuned two-electron double dot.
Result under test: J2 = 4 t^2 U / (U^2 - delta^2), with J = E_triplet - E_singlet,
valid for |delta| < U and sqrt(2)|t| much smaller than U - |delta|.
t: hopping; U: on-dot minus interdot repulsion; delta: level(L) - level(R);
gap = U - delta: distance from (1,1) to the doubly occupied right dot.
Energies are in micro-eV, lengths in nm. The device values are illustrative, on the scale of GaAs dots, and don't describe one consistent device.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import ive

# ---------- fermion operators: modes L-up, L-down, R-up, R-down ----------
def annihilators(n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    ops = []
    for k in range(n_modes):
        m = np.eye(1)
        for j in range(n_modes):
            m = np.kron(m, sign if j < k else lower if j == k else np.eye(2))
        ops.append(m)
    return ops

Lu, Ld, Ru, Rd = annihilators(4)
num = [c.T @ c for c in (Lu, Ld, Ru, Rd)]
two = np.where(np.isclose(np.diag(sum(num)), 2))[0]

def sector(m):
    return m[np.ix_(two, two)]

hop = sector(Lu.T @ Ru + Ru.T @ Lu + Ld.T @ Rd + Rd.T @ Ld)
double = sector(num[0] @ num[1] + num[2] @ num[3])
tilt = sector(num[0] + num[1] - num[2] - num[3]) / 2
szL, szR = (num[0] - num[1]) / 2, (num[2] - num[3]) / 2
spL, spR = Lu.T @ Ld, Ru.T @ Rd
spin_dot = sector(szL @ szR + (spL @ spR.T + spL.T @ spR) / 2)
sp = spL + spR
sz = szL + szR
total_spin2 = sector(sz @ sz + (sp @ sp.T + sp.T @ sp) / 2)
s2_values, s2_vectors = np.linalg.eigh(total_spin2)
singlets = s2_vectors[:, s2_values < 1e-8]
triplets = s2_vectors[:, s2_values > 1]
assert singlets.shape[1] == 3 and triplets.shape[1] == 3

def hamiltonian(t, U, delta):
    return t * hop + U * double + delta * tilt

def singlet_levels(t, U, delta):
    return np.linalg.eigvalsh(singlets.T @ hamiltonian(t, U, delta) @ singlets)

def J_exact(t, U, delta):
    return -singlet_levels(t, U, delta)[0]

def J_second(t, U, delta):
    return 4 * t**2 * U / (U**2 - delta**2)

def epsilon(t, U, delta):
    return 4 * t**2 * (U**2 + delta**2) / (U**2 - delta**2)**2

# ---------- model parameters ----------
U, t, delta_op = 2000.0, 20.0, 1800.0
gap_op = U - delta_op
H_op = hamiltonian(t, U, delta_op)
assert np.allclose(H_op @ triplets, 0, atol=1e-9)

# coupling of the (1,1) singlet to each doubly occupied state
separated_singlet = np.linalg.eigh(spin_dot)[1][:, 0]
is_double = np.diag(double) > 0.5
couplings = np.abs(t * hop @ separated_singlet)[is_double]
assert np.allclose(couplings, np.sqrt(2) * t)

# second-order operator on all four separated spin states
for d in (0.0, 700.0, delta_op):
    p, q = np.where(~is_double)[0], np.where(is_double)[0]
    energy_q = np.diag(hamiltonian(0, U, d))[q]
    V = t * hop[np.ix_(p, q)]
    effective = -V @ np.diag(1 / energy_q) @ V.T
    spin_form = J_second(t, U, d) * (spin_dot[np.ix_(p, p)] - np.eye(4) / 4)
    assert np.allclose(effective, spin_form, atol=1e-10)

# exact implicit equation, symmetric limit, and bounds from the near pair
gaps = [2000.0, 400.0, 200.0, 100.0, 40.0, 20.0, 4.0, -200.0]
for g in gaps + [0.0]:
    d = U - g
    J = J_exact(t, U, d)
    assert np.isclose(J, 4*t**2*(U + J) / ((U + J)**2 - d**2), rtol=1e-8)
    near_pair = np.sqrt(g**2 / 4 + 2 * t**2) - g / 2
    assert near_pair < J < near_pair + 2 * t**2 / (U + d)
    if g > 0:
        assert J_second(t, U, d) > J
assert np.isclose(J_exact(t, U, 0), (np.sqrt(U**2 + 16*t**2) - U) / 2, rtol=1e-9)
assert np.isclose(J_exact(t, U, delta_op), J_exact(-t, U, delta_op), rtol=1e-9)

# next order, tested at weak hopping where it must become exact
weak = t / 10
error_weak = 1 - J_exact(weak, U, delta_op) / J_second(weak, U, delta_op)
assert np.isclose(error_weak, epsilon(weak, U, delta_op), rtol=2e-3)

# distances from resonance at which J2 is too large by a given fraction
failure = []
for eta in (0.01, 0.1, 1.0):
    found = brentq(lambda g: J_second(t, U, U-g) / J_exact(t, U, U-g) - 1 - eta,
                   1.0, 1900.0)
    predicted = t * np.sqrt(2 / (eta * (1 + eta)))
    assert np.isclose(found, predicted, rtol=0.01)
    failure.append((eta, found, predicted))

J_res = J_exact(t, U, U)
J_res_formula = np.sqrt(2) * t + t**2 / (2 * U)
assert np.isclose(J_res, J_res_formula, rtol=1e-4)

# past the crossing the second-order energy belongs to the middle singlet
delta_past = 2200.0
middle = singlet_levels(t, U, delta_past)[1]
middle_formula = -J_second(t, U, delta_past) * (1 - epsilon(t, U, delta_past))
assert np.isclose(middle, middle_formula, rtol=2e-3)

# slope from charge probabilities against a finite difference
def slope(delta):
    vec = np.linalg.eigh(hamiltonian(t, U, delta))[1][:, 0]
    weight_right = np.sum(vec[np.diag(tilt) < -0.5]**2)
    weight_left = np.sum(vec[np.diag(tilt) > 0.5]**2)
    return weight_right - weight_left

for d in (delta_op, U):
    difference = (J_exact(t, U, d + 0.01) - J_exact(t, U, d - 0.01)) / 0.02
    assert np.isclose(slope(d), difference, rtol=1e-5)

# ---------- neglected effect: excited orbital in each dot, without pair hopping ----------
# Pair hopping within a dot can reverse the sign of this change at fixed U and delta.
spacing, U12, K12 = 1000.0, U - 250.0, 250.0

def J_with_excited(t, t_excited, delta):
    """First-quantized pair: symmetric space = singlet, antisymmetric = triplet."""
    h = np.diag([delta/2, -delta/2, delta/2 + spacing, -delta/2 + spacing])
    h[0, 1] = h[1, 0] = t
    h[0, 3] = h[3, 0] = h[1, 2] = h[2, 1] = t_excited
    H = np.kron(h, np.eye(4)) + np.kron(np.eye(4), h)
    swap = np.zeros((16, 16))
    for a in range(4):
        for b in range(4):
            i, j = 4*a + b, 4*b + a
            swap[i, j] = 1
            if a == b:
                H[i, i] += U
            elif a % 2 == b % 2:
                H[i, i] += U12
                H[i, j] += K12
    parity, vectors = np.linalg.eigh(swap)
    lowest = [np.linalg.eigvalsh(v.T @ H @ v)[0]
              for v in (vectors[:, parity < 0], vectors[:, parity > 0])]
    return lowest[0] - lowest[1]

def excited_formula(t_excited, delta):
    eT, eS = spacing + U12 - K12, spacing + U12 + K12
    return -t_excited**2 * sum(1/(eT + s*delta) - 1/(eS + s*delta) for s in (1, -1))

assert np.isclose(J_with_excited(t, 0, delta_op), J_exact(t, U, delta_op), rtol=1e-8)
for d in (0.0, delta_op):
    shift = J_with_excited(weak, weak, d) - J_with_excited(weak, 0, d)
    assert np.isclose(shift, excited_formula(weak, d), rtol=0.01)
excited_shift = {d: J_with_excited(t, t, d) - J_with_excited(t, 0, d)
                 for d in (0.0, delta_op)}

# ---------- neglected effect: direct interdot exchange ----------
# Gaussian orbitals of parabolic dots. At this distance their own hopping is well below t;
# dots close enough to reach t have a much larger direct exchange.
mass, permittivity, g_factor, distance = 0.067, 12.9, 0.44, 160.0
micro_eV = const.e * 1e-6
radius = np.sqrt(const.hbar**2 / (mass * const.m_e * spacing * micro_eV)) * 1e9
coulomb = const.e**2 / (4*np.pi*const.epsilon_0*permittivity) / micro_eV * 1e9
overlap = np.exp(-distance**2 / (4 * radius**2))
x = distance**2 / (4 * radius**2)
direct = (coulomb * overlap**2 * np.sqrt(np.pi/2) / radius
          * (1.5 - 2*ive(0, x/4) + 0.5*ive(0, x)))
# definition with fully orthogonalized orbitals, integrated in wavevector space
val, vec = np.linalg.eigh(np.array([[1, overlap], [overlap, 1]]))
mix = vec @ np.diag(val**-0.5) @ vec.T
alpha, beta = mix[0]
q = np.linspace(0, 12 / radius, 2001)
angle = 2 * np.pi * np.arange(200) / 200
density = np.exp(-q[:, None]**2 * radius**2 / 4) * (
    2*alpha*beta*np.cos(q[:, None]*np.cos(angle)*distance/2)
    + (alpha**2 + beta**2)*overlap)
direct_numeric = coulomb * simpson(np.mean(density**2, axis=1), x=q)
assert np.isclose(direct, direct_numeric, rtol=1e-3)

# ---------- neglected effects: nuclear field, noise, temperature ----------
field_difference, noise, temperature = 3.0, 5.0, 100.0   # mT, micro-eV, mK
bohr_magneton = const.physical_constants["Bohr magneton"][0]
nuclear = g_factor * bohr_magneton * field_difference * 1e-3 / micro_eV
gradient = sector(szL - szR) / 2
zero_sz = np.where(np.isclose(np.diag(sector(sz)), 0))[0]
J_op = J_exact(t, U, delta_op)
levels = np.linalg.eigvalsh((H_op + nuclear*gradient)[np.ix_(zero_sz, zero_sz)])
nuclear_shift = levels[1] - levels[0] - J_op
assert np.isclose(nuclear_shift, np.sqrt(J_op**2 + nuclear**2) - J_op, rtol=0.05)
kT = const.k * temperature * 1e-3 / micro_eV
all_levels = np.linalg.eigvalsh(H_op)
triplet_share = 3 / np.sum(np.exp(-all_levels / kT))

# ---------- printed results ----------
def GHz(energy):
    return energy * micro_eV / const.h / 1e9

J2_op = J_second(t, U, delta_op)
eps_op = epsilon(t, U, delta_op)
print(f"U = {U:.0f} ueV, t = {t:.0f} ueV, coupling sqrt(2)t = {couplings[0]:.3f} ueV")
print(f"Operating delta = {delta_op:.0f} ueV, gap U-delta = {gap_op:.0f} ueV")
print(f"J2 = {J2_op:.4f} ueV = {GHz(J2_op):.4f} GHz")
print(f"J exact in model = {J_op:.4f} ueV = {GHz(J_op):.4f} GHz")
print(f"J2 excess over exact = {100*(J2_op/J_op-1):.3f} %")
print(f"epsilon = {eps_op:.5f}, J2(1-epsilon) = {J2_op*(1-eps_op):.4f} ueV")
print("Table, energies in ueV: delta, gap, J2, J2(1-epsilon), J exact, J2/J")
for g in gaps:
    d = U - g
    a, b = J_second(t, U, d), J_exact(t, U, d)
    c = a * (1 - epsilon(t, U, d))
    print(f"{d:6.0f} {g:6.0f} {a:10.4f} {c:12.4f} {b:10.4f} {a/b:9.4f}")
print(f"At delta=U: J exact = {J_res:.4f} ueV, estimate = {J_res_formula:.4f} ueV")
for eta, found, predicted in failure:
    print(f"J2 too large by {100*eta:.0f} %: gap = {found:.2f} ueV, "
          f"estimate = {predicted:.2f} ueV")
print(f"At delta={delta_past:.0f} ueV: middle singlet = {middle:.4f} ueV, "
      f"-J2 = {-J_second(t, U, delta_past):.4f} ueV")
print(f"Slope dJ/ddelta: operating {slope(delta_op):.5f}, at delta=U {slope(U):.5f}")
print("Neglected effects (illustrative inputs, not one consistent device):")
print(f"Orbital spacing = {spacing:.0f} ueV, U12 = {U12:.0f} ueV, K12 = {K12:.0f} ueV")
print(f"Doubly occupied triplet above singlet = {spacing+U12-K12-U:.0f} ueV")
print(f"Excited singlet above lowest = {spacing+U12+K12-U:.0f} ueV")
print(f"Hopping to excited orbital = {t:.0f} ueV")
for d in (0.0, delta_op):
    ref = J_exact(t, U, d)
    print(f"Excited-orbital change of J without pair hopping at delta={d:.0f} ueV: {excited_shift[d]:.4f} ueV "
          f"({100*excited_shift[d]/ref:.2f} %)")
    print(f"  second-order estimate of that change = {excited_formula(t, d):.4f} ueV")
    print(f"  direct exchange 2X of more weakly coupled dots relative to J = {100*2*direct/ref:.2f} %")
print(f"Mass ratio = {mass}, permittivity = {permittivity}, |g| = {g_factor}")
print(f"Dot distance = {distance:.0f} nm, orbital radius = {radius:.2f} nm")
print(f"Overlap = {overlap:.5f}, Gaussian-orbital direct exchange 2X = {2*direct:.4f} ueV")
print(f"Nuclear field difference = {field_difference:.0f} mT, energy = {nuclear:.4f} ueV")
print(f"Field-difference change of singlet to unpolarized-triplet splitting at operating point = {nuclear_shift:.6f} ueV")
print(f"Detuning noise = {noise:.0f} ueV rms, J noise = {noise*slope(delta_op):.4f} ueV rms")
print(f"Temperature = {temperature:.0f} mK, kT = {kT:.3f} ueV")
print(f"Equilibrium triplet population at operating point = {triplet_share:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
U = 2000 ueV, t = 20 ueV, coupling sqrt(2)t = 28.284 ueV
Operating delta = 1800 ueV, gap U-delta = 200 ueV
J2 = 4.2105 ueV = 1.0181 GHz
J exact in model = 4.1294 ueV = 0.9985 GHz
J2 excess over exact = 1.965 %
epsilon = 0.02006, J2(1-epsilon) = 4.1261 ueV
Table, energies in ueV: delta, gap, J2, J2(1-epsilon), J exact, J2/J
     0   2000     0.8000       0.7997     0.7997    1.0004
  1600    400     2.2222       2.2110     2.2111    1.0050
  1800    200     4.2105       4.1261     4.1294    1.0197
  1900    100     8.2051       7.5483     7.6371    1.0744
  1960     40    20.2020      10.1000    14.7998    1.3650
  1980     20    40.2010     -40.2030    20.1335    1.9967
  1996      4   200.2002   -9809.8198    26.4615    7.5657
  2200   -200    -3.8095      -3.7332   203.9265   -0.0187
At delta=U: J exact = 28.3837 ueV, estimate = 28.3843 ueV
J2 too large by 1 %: gap = 282.16 ueV, estimate = 281.44 ueV
J2 too large by 10 %: gap = 85.21 ueV, estimate = 85.28 ueV
J2 too large by 100 %: gap = 19.95 ueV, estimate = 20.00 ueV
At delta=2200 ueV: middle singlet = 3.7360 ueV, -J2 = 3.8095 ueV
Slope dJ/ddelta: operating 0.01878, at delta=U 0.49821
Neglected effects (illustrative inputs, not one consistent device):
Orbital spacing = 1000 ueV, U12 = 1750 ueV, K12 = 250 ueV
Doubly occupied triplet above singlet = 500 ueV
Excited singlet above lowest = 1000 ueV
Hopping to excited orbital = 20 ueV
Excited-orbital change of J without pair hopping at delta=0 ueV: -0.0530 ueV (-6.63 %)
  second-order estimate of that change = -0.0533 ueV
  direct exchange 2X of more weakly coupled dots relative to J = 11.05 %
Excited-orbital change of J without pair hopping at delta=1800 ueV: -0.2409 ueV (-5.83 %)
  second-order estimate of that change = -0.2478 ueV
  direct exchange 2X of more weakly coupled dots relative to J = 2.14 %
Mass ratio = 0.067, permittivity = 12.9, |g| = 0.44
Dot distance = 160 nm, orbital radius = 33.72 nm
Overlap = 0.00360, Gaussian-orbital direct exchange 2X = 0.0883 ueV
Nuclear field difference = 3 mT, energy = 0.0764 ueV
Field-difference change of singlet to unpolarized-triplet splitting at operating point = 0.000693 ueV
Detuning noise = 5 ueV rms, J noise = 0.0939 ueV rms
Temperature = 100 mK, kT = 8.617 ueV
Equilibrium triplet population at operating point = 0.650
ALL CHECKS PASSED
```
